# Zur-McGill matching for silicide-silicon cells: choosing tolerance and area limits: verification in Python

```python
"""Zur-McGill matching of silicide faces (film) to silicon faces (substrate).

Result under test: among all pairs of bases of two plane lattices, the pair of
reduced bases (0 <= 2a.b <= a.a <= b.b) gives the least misfit
m = max(l1 - 1, 1 - l2), where l1 >= l2 are the principal stretches of the film.
Enumerating superlattices and comparing reduced bases then finds common cells.
The single limit on m used here replaces the separate tolerances on reduced
lengths and angle of the original Zur-McGill method.

Symbols: cell = 2x2 array whose rows are basis vectors (nm); coeff = integer
rows giving a supercell in the face basis; n_f, n_s = superlattice indices;
D = map with film_cell @ D = substrate_cell. Strain is positive when the film
is stretched. Angles are between the shortest in-plane vectors of both faces.
"""
import itertools
import math
import numpy as np
from scipy.constants import e as electron_charge

rng = np.random.default_rng(7)


def integer_matrices(bound):
    r = range(-bound, bound + 1)
    return np.array(list(itertools.product(r, repeat=4))).reshape(-1, 2, 2)


def int_det(m):
    return m[..., 0, 0] * m[..., 1, 1] - m[..., 0, 1] * m[..., 1, 0]


small = integer_matrices(1)
BASIS_CHANGES = small[abs(int_det(small)) == 1]


def face_lattice(bulk, normal):
    """In-plane translation lattice of a crystal face, and the plane spacing."""
    normal = np.array(normal, float) / np.linalg.norm(normal)
    combos = np.array(list(itertools.product(range(-3, 4), repeat=3)))
    vectors = combos[np.any(combos != 0, axis=1)] @ bulk
    height = abs(vectors @ normal)
    spacing = height[height > 1e-9].min()
    plane = vectors[height < 1e-9]
    plane = plane[np.argsort(np.linalg.norm(plane, axis=1), kind="stable")]
    v1 = plane[0]
    v2 = next(v for v in plane if np.linalg.norm(np.cross(v1, v)) > 1e-9)
    if v1 @ v2 < 0:
        v2 = -v2
    length = np.linalg.norm(v1)
    cell = np.array([[length, 0.0],
                     [v1 @ v2 / length, np.linalg.norm(np.cross(v1, v2)) / length]])
    return cell, spacing


def hermite_forms(n):
    return [np.array([[i, j], [0, n // i]])
            for i in range(1, n + 1) if n % i == 0 for j in range(n // i)]


def reduce_basis(face, coeff):
    """Return integer coefficients of the reduced basis of coeff @ face."""
    ca, cb = coeff[0].copy(), coeff[1].copy()
    while True:
        a, b = ca @ face, cb @ face
        if a @ a > b @ b * (1 + 1e-10):
            ca, cb, a, b = cb, ca, b, a
        ratio = (a @ b) / (a @ a)
        k = int(math.floor(abs(ratio) + 0.5 - 1e-9)) * (1 if ratio > 0 else -1)
        if k == 0:
            break
        cb = cb - k * ca
    return np.array([ca, cb if a @ b >= 0 else -cb])


def gram(cell):
    return (float(cell[0] @ cell[0]), float(cell[0] @ cell[1]),
            float(cell[1] @ cell[1]))


def gram_misfit(g, h):
    """Misfit from film Gram entries g and substrate Gram entries h."""
    det_g = g[0] * g[2] - g[1] ** 2
    product = math.sqrt((h[0] * h[2] - h[1] ** 2) / det_g)
    total = ((g[2] - g[1]) * h[0] + (g[0] - g[1]) * h[2]
             + g[1] * (h[0] + h[2] - 2 * h[1])) / det_g
    plus = math.sqrt(total + 2 * product)
    minus = math.sqrt(max(total - 2 * product, 0.0))
    return max((plus + minus) / 2 - 1, 1 - (plus - minus) / 2)


def minor_gcd(cf, cs):
    wide = np.hstack([cf, cs])
    return math.gcd(*[int(wide[0, i] * wide[1, j] - wide[0, j] * wide[1, i])
                      for i, j in itertools.combinations(range(4), 2)])


def supercells(face, max_index):
    out = []
    for n in range(1, max_index + 1):
        for form in hermite_forms(n):
            c = reduce_basis(face, form)
            out.append((n, c, c @ face, gram(c @ face)))
    return out


def match(film, sub, tol, max_area):
    """Best common cell for each (n_f, n_s), and pair counts of the screen."""
    area_f, area_s = np.linalg.det(film), np.linalg.det(sub)
    films = supercells(film, int(max_area / (1 - tol) ** 2 / area_f + 1e-9))
    subs = supercells(sub, int(max_area / area_s + 1e-9))
    best, tried, kept = {}, 0, 0
    for nf, cf, cell_f, g in films:
        inverse = np.linalg.inv(cell_f)
        for ns, cs, cell_s, h in subs:
            ratio = ns * area_s / (nf * area_f)
            if not (1 - tol) ** 2 <= ratio <= (1 + tol) ** 2:
                continue
            tried += 1
            if gram_misfit(g, h) > tol + 1e-6:
                continue
            kept += 1
            D = inverse @ (BASIS_CHANGES @ cell_s)
            plus = np.hypot(D[:, 0, 0] + D[:, 1, 1], D[:, 0, 1] - D[:, 1, 0])
            minus = np.hypot(D[:, 0, 0] - D[:, 1, 1], D[:, 0, 1] + D[:, 1, 0])
            hi, lo = (plus + minus) / 2 - 1, (plus - minus) / 2 - 1
            misfit = np.maximum(hi, -lo)
            angle = np.degrees(np.arctan2(D[:, 0, 1] - D[:, 1, 0],
                                          D[:, 0, 0] + D[:, 1, 1]))
            for k in np.flatnonzero((int_det(D) > 0) & (misfit <= tol)):
                old = best.get((nf, ns))
                if old and (misfit[k] > old["misfit"] + 1e-6 or
                            (misfit[k] > old["misfit"] - 1e-6 and
                             abs(angle[k]) >= old["angle"] - 1e-6)):
                    continue
                cs_k = BASIS_CHANGES[k] @ cs
                if minor_gcd(cf, cs_k) == 1:
                    best[nf, ns] = dict(nf=nf, ns=ns, area=ns * area_s, hi=hi[k],
                                        lo=lo[k], misfit=misfit[k],
                                        angle=abs(angle[k]), cf=cf, cs=cs_k, D=D[k])
    return best, tried, kept


def ranked(best):
    return sorted(best.values(), key=lambda r: (round(r["area"], 9), r["misfit"]))


def front(best):
    out, least = [], math.inf
    for r in ranked(best):
        if r["misfit"] < least - 1e-6:
            out.append(r)
            least = r["misfit"]
    return out


# ---- test: Hermite forms list every superlattice once (subgroups of Z_n x Z_n)
def subgroup(rows, n):
    return frozenset(((x * int(rows[0][0]) + y * int(rows[1][0])) % n,
                      (x * int(rows[0][1]) + y * int(rows[1][1])) % n)
                     for x in range(n) for y in range(n))


for n in range(1, 7):
    points = list(itertools.product(range(n), repeat=2))
    groups = {subgroup(pair, n) for pair in itertools.product(points, repeat=2)}
    groups = {s for s in groups if len(s) == n}
    forms = hermite_forms(n)
    assert {subgroup(f, n) for f in forms} == groups
    assert len(forms) == len(groups) == sum(d for d in range(1, n + 1) if n % d == 0)


# ---- test: reduction finds the three shortest primitive vectors
def random_cell():
    t, r = rng.uniform(np.pi / 4, 3 * np.pi / 4), rng.uniform(1, 1.6)
    return np.array([[1.0, 0.0], [r * np.cos(t), r * np.sin(t)]])


half_plane = np.array([(x, y) for x in range(-8, 9) for y in range(0, 9)
                       if math.gcd(x, y) == 1 and (y > 0 or x > 0)])
for _ in range(100):
    cell = random_cell()
    k, m = (int(v) for v in rng.integers(-5, 6, 2))
    scramble = np.array([[1, k], [0, 1]]) @ np.array([[1, 0], [m, 1]])
    a, b = reduce_basis(cell, scramble) @ cell
    shortest = np.sort(np.linalg.norm(half_plane @ cell, axis=1))[:3]
    assert np.allclose([np.linalg.norm(v) for v in (a, b, b - a)], shortest, atol=1e-8)

# ---- test: reduced bases give the least misfit over all basis changes
changes = integer_matrices(4)
changes = changes[abs(int_det(changes)) == 1]
for _ in range(60):
    film, sub = random_cell(), random_cell() * rng.uniform(0.9, 1.1)
    film = reduce_basis(film, np.eye(2, dtype=int)) @ film
    sv = np.linalg.svd(np.linalg.inv(film) @ (changes @ sub), compute_uv=False)
    brute = np.maximum(sv[:, 0] - 1, 1 - sv[:, 1]).min()
    sub_red = reduce_basis(sub, np.eye(2, dtype=int)) @ sub
    assert abs(brute - gram_misfit(gram(film), gram(sub_red))) < 1e-6

# ---- test: gcd of minors gives the true coincidence index
checked = 0
while checked < 100:
    nf_mat, ns_mat = rng.integers(-3, 4, (2, 2, 2))
    n = abs(int(int_det(nf_mat)))
    if n == 0 or int_det(ns_mat) == 0:
        continue
    adjugate = np.array([[nf_mat[1, 1], -nf_mat[0, 1]], [-nf_mat[1, 0], nf_mat[0, 0]]])
    grid = np.array(list(itertools.product(range(n), repeat=2)))
    count = int(np.all((grid @ adjugate @ ns_mat) % n == 0, axis=1).sum())
    assert n * n == count * (n // minor_gcd(nf_mat, ns_mat))
    checked += 1

# ---- example inputs: rough lattice constants, rounded to 0.001 nm
a_si, a_co, a_cr, c_cr = 0.543, 0.537, 0.443, 0.636
fe_a, fe_b, fe_c = 0.986, 0.779, 0.783
tolerance, max_area = 0.03, 1.6
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
hexagonal = np.array([[a_cr, 0, 0], [-a_cr / 2, a_cr * math.sqrt(3) / 2, 0], [0, 0, c_cr]])
base_centred = np.array([[fe_a / 2, fe_b / 2, 0], [-fe_a / 2, fe_b / 2, 0], [0, 0, fe_c]])
planes = {"(001)": (0, 0, 1), "(110)": (1, 1, 0), "(111)": (1, 1, 1)}
sources = {"Si" + p: (a_si * fcc, v) for p, v in planes.items()}
sources.update({"CoSi2" + p: (a_co * fcc, v) for p, v in planes.items()})
sources["CrSi2(0001)"] = (hexagonal, (0, 0, 1))
sources["FeSi2(100)"] = (base_centred, (1, 0, 0))
faces = {}
for name, (bulk, normal) in sources.items():
    faces[name], spacing = face_lattice(bulk, normal)
    assert abs(np.linalg.det(faces[name]) * spacing - abs(np.linalg.det(bulk))) < 1e-10
si_names = [n for n in faces if n.startswith("Si")]
film_names = [n for n in faces if not n.startswith("Si")]


# ---- test: the whole search against one that never reduces a basis
def search_without_reduction(film, sub, tol, area_limit, bound):
    area_f, area_s = np.linalg.det(film), np.linalg.det(sub)
    mats = integer_matrices(bound)
    dets = int_det(mats)
    mats = mats[(dets > 0) & (dets * area_s <= area_limit)]
    best = {}
    for nf in range(1, int(area_limit / (1 - tol) ** 2 / area_f) + 1):
        ratio = int_det(mats) * area_s / (nf * area_f)
        near = mats[(ratio > (1 - tol) ** 2) & (ratio < (1 + tol) ** 2)]
        if len(near) == 0:
            continue
        for form in hermite_forms(nf):
            sv = np.linalg.svd(np.linalg.inv(form @ film) @ (near @ sub), compute_uv=False)
            misfit = np.maximum(sv[:, 0] - 1, 1 - sv[:, 1])
            for k in np.flatnonzero(misfit <= tol):
                key = (nf, int(int_det(near[k])))
                if misfit[k] < best.get(key, 9.0) and minor_gcd(form, near[k]) == 1:
                    best[key] = misfit[k]
    return best


for film_name, sub_name, limit, bound in (("CrSi2(0001)", "Si(111)", 0.55, 5),
                                          ("FeSi2(100)", "Si(110)", 1.30, 5),
                                          ("CoSi2(001)", "Si(001)", 0.75, 7)):
    slow = search_without_reduction(faces[film_name], faces[sub_name], 0.06, limit, bound)
    fast = match(faces[film_name], faces[sub_name], 0.06, limit)[0]
    assert len(slow) > 0 and set(slow) == set(fast), (film_name, slow, list(fast))
    assert all(abs(slow[k] - fast[k]["misfit"]) < 1e-6 for k in slow)


# ---- the ranking
def rank_all(film_scale, sub_scale):
    results, tried, kept = {}, 0, 0
    for f, s in itertools.product(film_names, si_names):
        found, t, k = match(faces[f] * film_scale, faces[s] * sub_scale,
                            tolerance, max_area * sub_scale ** 2)
        results[f, s] = found
        tried, kept = tried + t, kept + k
    firsts = [(ranked(v)[0], key) for key, v in results.items() if v]
    firsts.sort(key=lambda item: (round(item[0]["area"], 9), item[0]["misfit"]))
    return results, firsts, tried, kept


results, firsts, tried, kept = rank_all(1.0, 1.0)
for found in results.values():
    chosen = {(r["nf"], r["ns"]) for r in front(found)}
    for r in found.values():
        beaten = any(q["area"] <= r["area"] + 1e-9 and q["misfit"] <= r["misfit"] + 1e-6
                     and (q["area"] < r["area"] - 1e-9 or q["misfit"] < r["misfit"] - 1e-6)
                     for q in found.values())
        if not beaten:
            assert any(abs(q["area"] - r["area"]) < 1e-9 and
                       abs(q["misfit"] - r["misfit"]) < 3e-6 for q in front(found))
        else:
            assert (r["nf"], r["ns"]) not in chosen

cr = ranked(results["CrSi2(0001)", "Si(111)"])[0]
assert (cr["nf"], cr["ns"]) == (3, 4) and abs(cr["angle"] - 30) < 1e-6
assert abs(cr["hi"] - (math.sqrt(2 / 3) * a_si / a_cr - 1)) < 1e-9
fe = ranked(results["FeSi2(100)", "Si(001)"])[0]
assert abs(fe["lo"] - (math.sqrt(2) * a_si / fe_c - 1)) < 1e-9
assert abs(fe["hi"] - (math.sqrt(2) * a_si / fe_b - 1)) < 1e-9
# rotation formula: undoing the rotation must leave a symmetric pure stretch
for r in (cr, fe, firsts[-1][0]):
    D = r["D"]
    t = math.atan2(D[0, 1] - D[1, 0], D[0, 0] + D[1, 1])
    pure = D @ np.array([[math.cos(t), -math.sin(t)], [math.sin(t), math.cos(t)]])
    assert abs(pure[0, 1] - pure[1, 0]) < 1e-12 and np.linalg.eigvalsh(pure)[0] > 0
raw_f = np.array([[1, 1], [0, 3]]) @ faces["CrSi2(0001)"]
raw_s = np.array([[2, 0], [0, 2]]) @ faces["Si(111)"]
raw_sv = np.linalg.svd(np.linalg.inv(raw_f) @ raw_s, compute_uv=False)
raw_misfit = max(raw_sv[0] - 1, 1 - raw_sv[1])
assert raw_misfit > tolerance > cr["misfit"]

# ---- neglected effects (rough material values)
alpha_film, alpha_si, t_room, t_growth = 10e-6, 3.5e-6, 300.0, 900.0
grow_f = 1 + alpha_film * (t_growth - t_room)
grow_s = 1 + alpha_si * (t_growth - t_room)
hot_results, hot_firsts, _, _ = rank_all(grow_f, grow_s)
cold_cells = {key: (r["nf"], r["ns"]) for r, key in firsts}
hot_cells = {key: (r["nf"], r["ns"]) for r, key in hot_firsts}
changed = [k for k in results if cold_cells.get(k) != hot_cells.get(k)]
rounding = 0.0005 / a_cr + 0.0005 / a_si

c11, c12, c44 = 230.0, 140.0, 80.0   # GPa, cubic CoSi2, rough
delta = np.eye(3)
stiffness = (c12 * np.einsum("ij,kl->ijkl", delta, delta)
             + c44 * (np.einsum("ik,jl->ijkl", delta, delta)
                      + np.einsum("il,jk->ijkl", delta, delta)))
for i in range(3):
    stiffness[i, i, i, i] += c11 - c12 - 2 * c44


def relaxed_modulus(normal):
    """Energy density / strain^2 for equal in-plane strain and a free surface."""
    n = np.array(normal, float) / np.linalg.norm(normal)
    strain = np.eye(3) - np.outer(n, n)
    acoustic = np.einsum("ijkl,j,l->ik", stiffness, n, n)
    d = -np.linalg.solve(acoustic, np.einsum("ijkl,kl,j->i", stiffness, strain, n))
    strain = strain + (np.outer(n, d) + np.outer(d, n)) / 2
    return 0.5 * np.einsum("ij,ijkl,kl", strain, stiffness, strain)


m001 = c11 + c12 - 2 * c12 ** 2 / c11
m111 = 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)
assert abs(m001 - relaxed_modulus((0, 0, 1))) < 1e-8
assert abs(m111 - relaxed_modulus((1, 1, 1))) < 1e-8
thickness = 10.0
co_strain = ranked(results["CoSi2(111)", "Si(111)"])[0]["hi"]
energy001, energy111 = (m * 1e9 * co_strain ** 2 * thickness * 1e-9 for m in (m001, m111))
row_s, row_f = a_si / math.sqrt(2), a_co / math.sqrt(2)
vernier = row_s * row_f / abs(row_s - row_f)
steps = np.arange(10, int(1.5 * vernier / row_f))
offset = (steps * row_f) % row_s
back = steps[np.argmin(np.minimum(offset, row_s - offset))]
assert abs(back * row_f - vernier) <= row_f

# ---- printed results
print(f"rough constants (nm): Si {a_si}, CoSi2 {a_co}, CrSi2 a {a_cr} c {c_cr}")
print(f"rough FeSi2 constants a, b, c (nm): {fe_a}, {fe_b}, {fe_c}")
print(f"misfit tolerance {100 * tolerance:.1f} %, largest cell {max_area} nm2")
for name, cell in faces.items():
    g = gram(cell)
    corner = math.degrees(math.acos(g[1] / math.sqrt(g[0] * g[2])))
    print(f"{name}: |a| {math.sqrt(g[0]):.4f} nm, |b| {math.sqrt(g[2]):.4f} nm, "
          f"angle {corner:.2f} deg, area {np.linalg.det(cell):.4f} nm2")
print(f"superlattice pairs in area window {tried}, passing reduced-basis screen {kept}")


def describe(r):
    return (f"{r['area']:.4f} nm2, n_f {r['nf']}, n_s {r['ns']}, strains "
            f"{100 * r['hi']:+.2f} {100 * r['lo']:+.2f} %, turn {r['angle']:.2f} deg")


print("ranking: smallest common cell of each face pair")
for place, (r, (f, s)) in enumerate(firsts, 1):
    print(f"{place:2d} {f} on {s}: {describe(r)}")
print("face pairs without a cell:", len(results) - len(firsts))
print("CrSi2/Si(111) reduced coefficients, film", cr["cf"].tolist(),
      "silicon", cr["cs"].tolist())
g_cr, h_cr = gram(cr["cf"] @ faces["CrSi2(0001)"]), gram(cr["cs"] @ faces["Si(111)"])
print("film Gram entries 11,12,22 (nm2):", " ".join(f"{v:.5f}" for v in g_cr))
print("silicon Gram entries 11,12,22 (nm2):", " ".join(f"{v:.5f}" for v in h_cr))
print(f"CrSi2/Si(111) misfit: reduced {100 * cr['misfit']:.3f} %, "
      f"unreduced Hermite bases {100 * raw_misfit:.1f} %")
for pair in (("CrSi2(0001)", "Si(001)"), ("FeSi2(100)", "Si(001)")):
    line = front(results[pair])
    print(f"nondominated cells, {pair[0]} on {pair[1]}: {len(line)}")
    for r in line[:5]:
        print("  ", describe(r))
print(f"input rounding: strain uncertain by up to {100 * rounding:.2f} % (CrSi2)")
print(f"rough expansion (1e-6/K): film {alpha_film * 1e6:.1f}, Si {alpha_si * 1e6:.1f}; "
      f"growth {t_growth:.0f} K, room {t_room:.0f} K")
print(f"thermal strain shift at growth: {100 * (grow_s / grow_f - 1):.2f} %")
print(f"face pairs whose smallest cell changes at growth, inputs taken as exact: {len(changed)} of {len(results)}")
for key in changed[:4]:
    print(f"   {key[0]} on {key[1]}: (n_f, n_s) {cold_cells.get(key)} -> {hot_cells.get(key)}")
print(f"rough CoSi2 C11, C12, C44 (GPa): {c11:.0f}, {c12:.0f}, {c44:.0f}")
print(f"CoSi2 biaxial modulus: (001) {m001:.0f} GPa, (111) {m111:.0f} GPa")
print(f"strain energy of {thickness:.0f} nm CoSi2 if fully coherent: (001) {energy001:.3f}, "
      f"(111) {energy111:.3f} J/m2")
print(f"same for (111): {energy111 / electron_charge * 1e-18:.2f} eV/nm2")
print(f"CoSi2 relaxed-film registry period along <110>: {vernier:.1f} nm")
print("done: every assertion held")
```

Printed output:

```
rough constants (nm): Si 0.543, CoSi2 0.537, CrSi2 a 0.443 c 0.636
rough FeSi2 constants a, b, c (nm): 0.986, 0.779, 0.783
misfit tolerance 3.0 %, largest cell 1.6 nm2
Si(001): |a| 0.3840 nm, |b| 0.3840 nm, angle 90.00 deg, area 0.1474 nm2
Si(110): |a| 0.3840 nm, |b| 0.5430 nm, angle 90.00 deg, area 0.2085 nm2
Si(111): |a| 0.3840 nm, |b| 0.3840 nm, angle 60.00 deg, area 0.1277 nm2
CoSi2(001): |a| 0.3797 nm, |b| 0.3797 nm, angle 90.00 deg, area 0.1442 nm2
CoSi2(110): |a| 0.3797 nm, |b| 0.5370 nm, angle 90.00 deg, area 0.2039 nm2
CoSi2(111): |a| 0.3797 nm, |b| 0.3797 nm, angle 60.00 deg, area 0.1249 nm2
CrSi2(0001): |a| 0.4430 nm, |b| 0.4430 nm, angle 60.00 deg, area 0.1700 nm2
FeSi2(100): |a| 0.7790 nm, |b| 0.7830 nm, angle 90.00 deg, area 0.6100 nm2
superlattice pairs in area window 10371, passing reduced-basis screen 886
ranking: smallest common cell of each face pair
 1 CoSi2(111) on Si(111): 0.1277 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 2 CoSi2(001) on Si(001): 0.1474 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 3 CoSi2(110) on Si(110): 0.2085 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 4 CrSi2(0001) on Si(111): 0.5107 nm2, n_f 3, n_s 4, strains +0.08 +0.08 %, turn 30.00 deg
 5 FeSi2(100) on Si(001): 0.5897 nm2, n_f 1, n_s 4, strains -1.42 -1.93 %, turn 0.00 deg
 6 CoSi2(111) on Si(001): 0.7371 nm2, n_f 6, n_s 5, strains +1.12 -2.70 %, turn 0.00 deg
 7 CrSi2(0001) on Si(110): 0.8340 nm2, n_f 5, n_s 4, strains +0.08 -1.94 %, turn 30.00 deg
 8 CoSi2(001) on Si(111): 1.0214 nm2, n_f 7, n_s 8, strains +1.12 +0.08 %, turn 0.00 deg
 9 CoSi2(110) on Si(111): 1.0214 nm2, n_f 5, n_s 8, strains +1.12 -0.93 %, turn 0.00 deg
10 CoSi2(110) on Si(001): 1.0320 nm2, n_f 5, n_s 7, strains +1.12 +0.10 %, turn 0.00 deg
11 CoSi2(001) on Si(110): 1.0424 nm2, n_f 7, n_s 5, strains +2.14 +1.12 %, turn 0.00 deg
12 CrSi2(0001) on Si(001): 1.1794 nm2, n_f 7, n_s 8, strains +0.08 -0.95 %, turn 0.00 deg
13 CoSi2(111) on Si(110): 1.2509 nm2, n_f 10, n_s 6, strains +1.12 -0.93 %, turn 0.00 deg
face pairs without a cell: 2
CrSi2/Si(111) reduced coefficients, film [[1, 1], [-1, 2]] silicon [[0, 2], [-2, 2]]
film Gram entries 11,12,22 (nm2): 0.58875 0.29437 0.58875
silicon Gram entries 11,12,22 (nm2): 0.58970 0.29485 0.58970
CrSi2/Si(111) misfit: reduced 0.081 %, unreduced Hermite bases 73.3 %
nondominated cells, CrSi2(0001) on Si(001): 1
   1.1794 nm2, n_f 7, n_s 8, strains +0.08 -0.95 %, turn 0.00 deg
nondominated cells, FeSi2(100) on Si(001): 1
   0.5897 nm2, n_f 1, n_s 4, strains -1.42 -1.93 %, turn 0.00 deg
input rounding: strain uncertain by up to 0.20 % (CrSi2)
rough expansion (1e-6/K): film 10.0, Si 3.5; growth 900 K, room 300 K
thermal strain shift at growth: -0.39 %
face pairs whose smallest cell changes at growth, inputs taken as exact: 2 of 15
   CoSi2(111) on Si(001): (n_f, n_s) (6, 5) -> (8, 7)
   CoSi2(111) on Si(110): (n_f, n_s) (10, 6) -> (8, 5)
rough CoSi2 C11, C12, C44 (GPa): 230, 140, 80
CoSi2 biaxial modulus: (001) 200 GPa, (111) 295 GPa
strain energy of 10 nm CoSi2 if fully coherent: (001) 0.249, (111) 0.368 J/m2
same for (111): 2.30 eV/nm2
CoSi2 relaxed-film registry period along <110>: 34.4 nm
done: every assertion held
```
